\section*{Oxide stability regions as convex polytopes with vertices from linear programming}

\section{A binary oxide}

Let an oxide MO exchange atoms with reservoirs of M and O. Measure the chemical potentials $x_M$ and $x_O$ from those of metallic M and of oxygen gas, per atom. Let $g_h$ be the formation free energy of MO per formula unit, and $g_2$ that of a competing oxide MO$_2$. If MO neither grows nor dissolves, then
\begin{equation}
x_M+x_O=g_h .
\end{equation}
Metal does not precipitate if $x_M\le 0$. Since $x_M=g_h-x_O$, this means $x_O\ge g_h$. The dioxide does not form if $x_M+2x_O\le g_2$. Inserting $x_M$ again gives $x_O\le g_2-g_h$. If $g_2<g_h$, this limit lies below the gas limit $x_O\le0$, and MO is stable for
\begin{equation}
g_h\le x_O\le g_2-g_h .
\end{equation}
The stability region is a segment. At each end MO coexists with one other phase, M or MO$_2$. The extent of the segment along $x_O$, $g_2-2g_h$, is the free energy cost of the reaction $2\,\mathrm{MO}\to \mathrm{M}+\mathrm{MO_2}$. If that cost is zero, the segment shrinks to a point at which MO coexists with both M and MO$_2$. If it is negative, no region exists. With more elements the segment becomes a polytope, and its existence is still decided by decomposition reactions.

\section{Assumptions and theorem}

Let there be $N\ge2$ elements. The chemical potential of element $i$ is $\mu_i=\mu_i^{\rm ref}+x_i$. A phase $p$ has the formula vector $a_p$, whose component $a_{pi}$ is the number of atoms $i$ per formula unit. If $G_p$ is its free energy per formula unit, its formation free energy is
\begin{equation}
g_p=G_p-\sum_i a_{pi}\mu_i^{\rm ref}.
\end{equation}
The host has formula vector $h$ and formation free energy $g_h$. Energies are in eV, the natural unit for reaction energies here.

Making one formula unit of $p$ from the reservoirs costs
\begin{equation}
G_p-\sum_i a_{pi}(\mu_i^{\rm ref}+x_i)=g_p-a_p\cdot x .
\end{equation}
A negative cost means that $p$ grows, so a competing phase must have a cost $\ge0$. The host can both grow and dissolve, so its cost must vanish. The stability region is therefore
\begin{equation}
S=\{x:\ h\cdot x=g_h,\quad a_p\cdot x\le g_p\ \text{for every competitor }p\}.
\label{S}
\end{equation}

The assumptions are as follows. All $h_i>0$. The list of competitors is finite and contains every element, with $g=0$. Each $a_p$ is non-zero with components $\ge0$, and none is parallel to $h$. Phases have fixed composition, and all free energies refer to one temperature. For oxygen, $x_O\le0$ is a cap: the O$_2$ pressure does not exceed the reference pressure $p_0$.

A decomposition of the host is a set of amounts $y_p\ge0$ with $\sum_p y_pa_p=h$. Let $g_{\rm dec}$ be the lowest value of $\sum_p y_pg_p$ over all decompositions. A condition is called tight at $x$ if $a_p\cdot x=g_p$.

\paragraph{Theorem.}
(a) $S$ is a convex polytope, possibly empty.
(b) $S$ is non-empty if and only if $g_h\le g_{\rm dec}$. It has dimension $N-1$ if $g_h<g_{\rm dec}$, and a lower dimension if $g_h=g_{\rm dec}$.
(c) A point of $S$ is a vertex if and only if $h$ and the tight $a_p$ span the $N$-dimensional space. At least $N-1$ competitors then coexist with the host.
(d) Every vertex is the unique optimum of some linear program over $S$, and every linear function on a non-empty $S$ has a maximum at a vertex.

\section{Proofs}

\paragraph{Proof of (a).}
If $u$ and $v$ satisfy the linear conditions in (\ref{S}), so does $tu+(1-t)v$ for $0\le t\le1$. Hence $S$ is convex. The elemental conditions give $x_i\le0$. In
\begin{equation}
h_ix_i=g_h-\sum_{j\ne i}h_jx_j
\end{equation}
every term $-h_jx_j$ is $\ge0$, so
\begin{equation}
g_h/h_i\le x_i\le0 .
\label{box}
\end{equation}
A bounded set defined by finitely many linear conditions is a polytope. $\square$

\paragraph{Lemma 1 (separation).}
Let $C$ be the set of all sums $\sum_{p\in T}y_pa_p$ with $y_p\ge0$, for some set $T$ of competitors. If $h$ is not in $C$, there is a vector $d$ with $d\cdot h>0$ and $d\cdot a_p\le0$ for all $p\in T$.

\emph{Proof.} First, $C$ has a point nearest to $h$. The origin is in $C$ at distance $|h|$, so only points with $|c|\le2|h|$ matter. No component of any $a_p$ is negative, so $y_p|a_p|\le|c|$, and the $y_p$ range over a closed bounded set. The distance thus attains its minimum, at some $c$. Put $d=h-c\ne0$. For $t>0$ the point $c+ta_p$ is in $C$ and no nearer to $h$:
\begin{equation}
|d-ta_p|^2\ge|d|^2\ \Rightarrow\ -2\,d\cdot a_p+t|a_p|^2\ge0 .
\end{equation}
Letting $t\to0$ gives $d\cdot a_p\le0$. The point $(1+t)c$ is also in $C$ for small $t$ of either sign, so $-2t\,d\cdot c+t^2|c|^2\ge0$ for both signs, which requires $d\cdot c=0$. Then $d\cdot h=d\cdot(d+c)=|d|^2>0$. $\square$

\paragraph{Lemma 2.}
Let $P$ be the set of points that satisfy all competitor conditions, without the host equation. Then $\max_{x\in P}h\cdot x=g_{\rm dec}$.

\emph{Proof.} Let $e=(1,\dots,1)$. Since $a_p\cdot e>0$, the point $x_0=-Le$ is in $P$ for large $L$. Points of $P$ with $h\cdot x\ge h\cdot x_0$ form a closed set, bounded by the argument that led to (\ref{box}). So $h\cdot x$ has a maximum on $P$, at some $x^*$. Let $T$ be the set of phases tight there. If $h$ were not in the cone $C$ of Lemma 1, a small step from $x^*$ along $d$ would keep the tight conditions satisfied, leave the others satisfied because they have slack, and raise $h\cdot x$. This is impossible. Hence $h=\sum_{p\in T}y_pa_p$ with $y_p\ge0$, and
\begin{equation}
h\cdot x^*=\sum_{p\in T}y_p\,a_p\cdot x^*=\sum_{p\in T}y_pg_p .
\end{equation}
The maximum is thus the energy of one decomposition. For any other decomposition $y'$,
\begin{equation}
h\cdot x^*=\sum_py'_p\,a_p\cdot x^*\le\sum_py'_pg_p ,
\end{equation}
so no decomposition has a lower energy. $\square$

\paragraph{Proof of (b).}
If $g_h>g_{\rm dec}$, Lemma 2 leaves no point of $P$ with $h\cdot x=g_h$. If $g_h\le g_{\rm dec}$, follow the points $x^*-te$ with $t\ge0$. They stay in $P$, while $h\cdot x$ falls continuously from $g_{\rm dec}$ without limit and so passes $g_h$. If $g_h<g_{\rm dec}$, this happens at $t>0$, where every inequality is strict because $a_p\cdot e>0$. Small moves in all $N-1$ directions orthogonal to $h$ then remain in $S$.

If $g_h=g_{\rm dec}$, take a lowest decomposition. For every $x$ in $S$,
\begin{equation}
0=g_{\rm dec}-h\cdot x=\sum_py_p(g_p-a_p\cdot x).
\end{equation}
No term is negative, so every phase with $y_p>0$ is tight throughout $S$. Its vector is not parallel to $h$, so this is a second independent equation and the dimension is at most $N-2$. $\square$

\paragraph{Proof of (c).}
A vertex is a point of $S$ that is not the midpoint of two different points of $S$. If $h$ and the tight $a_p$ do not span the space, some $d\ne0$ is orthogonal to all of them. Then $x+\epsilon d$ and $x-\epsilon d$ are in $S$ for small $\epsilon$, and $x$ is not a vertex. Suppose now that they span the space and $x=(u+v)/2$ with $u,v$ in $S$. For a tight phase, $a_p\cdot u\le g_p$ and $a_p\cdot v\le g_p$ have the average $g_p$, so both are equalities. Thus $u$, $v$ and $x$ solve the same equations of rank $N$ and coincide. The host supplies one of the $N$ independent vectors, so at least $N-1$ are supplied by competitors. $\square$

\paragraph{Proof of (d).}
At a vertex $v$ with tight set $T$, choose the objective $c=\sum_{p\in T}a_p$. On $S$,
\begin{equation}
c\cdot x\le\sum_{p\in T}g_p ,
\end{equation}
with equality only if all phases of $T$ are tight. Together with $h\cdot x=g_h$ this fixes $x=v$.

Conversely, let $c$ be any objective. Among its maximizers on the closed bounded set $S$, take one with the most tight conditions. If it were not a vertex, there would be a $d\ne0$ orthogonal to $h$ and to the tight $a_p$, with small steps both ways allowed. Maximality requires $c\cdot d=0$. Since $S$ is bounded, moving along $d$ eventually makes a further condition tight, while the old ones stay tight and $c\cdot x$ stays maximal. This contradicts the choice. $\square$

\section{Finding all vertices, and which phases matter}

One linear program gives one vertex. For $N=3$ and $g_h<g_{\rm dec}$ the region is a polygon, and all vertices follow from repeated programs. Start from the two vertices with smallest and largest $x_A$. For two known vertices $u,v$, maximize along the outward normal of the segment $uv$. Either the optimum lies beyond the segment and gives a new vertex, or $uv$ is an edge. With $V$ vertices and a solver that returns vertices, there are 2 starting programs, $V-2$ discoveries and $V$ confirmed edges, hence $2V$ programs.

To see whether phase $p$ matters, drop its condition and maximize $a_p\cdot x$ under the others. If the maximum does not exceed $g_p$, the condition is redundant. This holds for any phase that is unstable in the presence of the host. Suppose $a_p=\alpha h+\sum_{q\ne p}y_qa_q$ with $\alpha,y_q\ge0$ and $\alpha g_h+\sum_q y_qg_q<g_p$. Then the other conditions already imply
\begin{equation}
a_p\cdot x\le\alpha g_h+\sum_{q\ne p}y_qg_q<g_p .
\label{unstable}
\end{equation}
The converse fails: a stable phase can be redundant, as AO is below.

The same region can be read from the convex hull of formation energies. Divide each condition by the number of atoms $n_p$ in the formula. With fractions $c_p=a_p/n_p$ it reads $x\cdot c_p\le g_p/n_p$. The function $x\cdot c$ is a plane over composition space whose value at pure element $i$ is $x_i$. It must touch the host and lie on or below all other phases. A vertex of $S$ is a plane that also touches $N-1$ further independent phases, and so contains a facet of the lower hull.

\section{A ternary model oxide}

Take a model host ABO$_3$ with $g_h=-17.2$ eV. Its competitors are the elements and, in eV per formula unit, AO ($-6.0$), AO$_2$ ($-6.5$), BO ($-5.3$), B$_2$O$_3$ ($-15.5$), BO$_2$ ($-10.0$), A$_2$BO$_4$ ($-23.5$), AB$_2$O$_5$ ($-26.7$) and AB ($-0.4$). These are round parameters, read as free energies at 1200 K.

The lowest decomposition is into half a unit each of BO$_2$ and A$_2$BO$_4$:
\begin{equation}
g_{\rm dec}=\tfrac12(-10.0-23.5)=-16.75\ \text{eV}.
\end{equation}
The host lies $0.45$ eV ($0.0165$ hartree) below it, so by (b) the region is a polygon of full dimension.

These two phases also form its long sides. Put $s=x_A+x_O$ and use $x_A+x_B+3x_O=g_h$:
\begin{align}
\text{BO}_2:&\quad x_B+2x_O=g_h-s\le-10.0\ \Rightarrow\ s\ge g_h+10.0=-7.2,\\
\text{A}_2\text{BO}_4:&\quad 2x_A+x_B+4x_O=g_h+s\le-23.5\ \Rightarrow\ s\le-23.5-g_h=-6.3 .
\end{align}
The width in $s$ is
\begin{equation}
-33.5-2g_h=2(g_{\rm dec}-g_h)=0.9\ \text{eV},
\label{width}
\end{equation}
twice the margin. At zero margin the polygon shrinks to a segment. Tests at margins of 0, 0.2 and 0.45 eV confirm this law. It ends at $g_h=-17.5$ eV, below which the AO condition $s\le-6.0$ is the stricter upper limit. An error of $0.1$ eV in $g_h$ changes the width by $0.2$ eV, about 22\% of its value here.

The vertices, in order around the polygon, are as follows (potentials in eV).

\begin{center}
\begin{tabular}{rrrrl}
$x_A$ & $x_B$ & $x_O$ & $\log_{10}(p/p_0)$ & coexisting phases\\
$-7.20$ & $-10.00$ & $0.00$ & $0.0$ & O$_2$, BO$_2$\\
$-2.70$ & $-1.00$ & $-4.50$ & $-37.8$ & BO$_2$, B$_2$O$_3$\\
$-2.10$ & $-0.40$ & $-4.90$ & $-41.2$ & B$_2$O$_3$, BO\\
$-1.30$ & $0.00$ & $-5.30$ & $-44.5$ & BO, B\\
$-0.85$ & $0.00$ & $-5.45$ & $-45.8$ & B, A$_2$BO$_4$\\
$-6.10$ & $-10.50$ & $-0.20$ & $-1.7$ & A$_2$BO$_4$, AO$_2$\\
$-6.50$ & $-10.70$ & $0.00$ & $0.0$ & AO$_2$, O$_2$
\end{tabular}
\end{center}

The second row shows the arithmetic. Its tight conditions are $x_B+2x_O=-10.0$ and $2x_B+3x_O=-15.5$. Twice the first minus the second gives $x_O=-20.0+15.5=-4.5$. Then $x_B=-10.0+9.0=-1.0$ and $x_A=-17.2+1.0+13.5=-2.7$.

The seven vertices took 14 linear programs. They agree with those found by solving all pairs of competitor conditions, and with the tangent planes of the convex hull. Further tests compared Lemma 2 with explicit decomposition reactions for 30 random sets of compound energies in the ternary system, and the vertices with the hull for 10 random sets of energies in a quaternary system. The numerical output follows the text.

\paragraph{Redundant phases.}
Four of the eleven competitors do not bound the region: A, AO, AB and AB$_2$O$_5$. The last is unstable, lying $0.5$ eV above ABO$_3$ + BO$_2$, so (\ref{unstable}) applies. AO is stable, by $2.75$ eV against its best decomposition. Its condition is $s\le-6.0$, but A$_2$BO$_4$ already enforces $s\le-6.3$. The reason is that AO and ABO$_3$ react to A$_2$BO$_4$ with a gain of $23.5-23.2=0.3$ eV, so they cannot coexist.

\paragraph{Oxygen pressure.}
For an ideal gas at constant temperature, $d\mu_{\mathrm{O_2}}=kT\,dp/p$. One atom carries half of this, so
\begin{equation}
x_O=\tfrac12kT\ln\frac{p}{p_0},\qquad
\log_{10}\frac{p}{p_0}=\frac{2x_O}{kT\ln10}.
\end{equation}
With $kT=0.1034$ eV, $x_O=-0.20$ eV corresponds to $p/p_0\approx10^{-1.7}$. The lowest value, $x_O=-5.45$ eV ($-0.2003$ hartree), corresponds to about $10^{-46}$. Such a number is an activity of O$_2$, fixed by the coexistence of the three phases ABO$_3$, B and A$_2$BO$_4$, and not a pressure to be set with a gas supply.

Except at the lowest $x_O$, where the region ends in a single vertex, fixing the oxygen pressure does not fix the cation potentials. At $x_O=0$, $x_A$ still ranges from $-7.2$ eV, where BO$_2$ appears, to $-6.5$ eV, where AO$_2$ appears.

\paragraph{Without the oxygen cap.}
If the cap is removed, boundedness is no longer guaranteed. Here AO$_2$ takes over: $s+x_O\le-6.5$ and $s\ge-7.2$ give $x_O\le0.7$ eV. If AO$_2$ is removed as well, the direction $d=(-1,-2,1)$ leads to infinity. It satisfies $h\cdot d=-1-2+3=0$, and $a_p\cdot d\le0$ for every remaining phase; for example, AO, BO$_2$ and A$_2$BO$_4$ give zero. For AO$_2$ the product is $-1+2=1$, which is why that phase closes the region.

\section{Consequence for defect energies}

Consider a defect in a fixed charge state at a fixed Fermi level, made by removing $k_i$ atoms of element $i$. The atoms go to the reservoirs, so the formation energy is
\begin{equation}
E(x)=E_0+k\cdot x ,
\end{equation}
where $E_0$ is its value at $x=0$. By (d), applied to $k$ and $-k$, its extremes over $S$ occur at vertices.

For a neutral oxygen vacancy with the model value $E_0=7.0$ eV, $E=7.0+x_O$ ranges from $1.55$ to $7.0$ eV. For a neutral pair of an A and an O vacancy with $E_0=10.0$ eV, $E=10.0+s$, and the range is
\begin{equation}
10.0-7.2=2.8\ \text{eV}\quad\text{to}\quad10.0-6.3=3.7\ \text{eV}.
\end{equation}
Combining the separate ranges of $x_A$ and $x_O$ would instead give $10.0-7.2-5.45=-2.65$ eV to $10.0-0.85+0=9.15$ eV. The negative value would suggest that the crystal forms such pairs spontaneously, but it belongs to a point outside $S$. The potentials are correlated: along the long sides of the polygon, a rise in $x_O$ is cancelled by an equal fall in $x_A$.

If the Fermi level is instead determined by charge neutrality, it varies with $x$. For a charged defect, $E$ is then in general not linear, and its extremes need not lie at vertices.

\section{Limits of the result}

An omitted competitor is an omitted inequality, so the computed region can be too large but not too small on that account. A competitor of variable composition contributes one half-space for each composition. The intersection is still convex, but infinitely many half-spaces can produce a curved boundary, and the region need not be a polytope. If the host itself has variable composition, the single equation $h\cdot x=g_h$ no longer describes it, and the theorem holds only as far as its composition range can be neglected.

\section*{Table of computed values}
\begin{verbatim}
ABO3 formation free energy: -17.200 eV
phase: g (eV); max(a.x)-g without its own condition (eV)
  A: 0.000; -0.850; redundant
  B: 0.000; 0.300; bounds
  O2: 0.000; 0.700; bounds
  AO: -6.000; -0.300; redundant
  AO2: -6.500; 0.200; bounds
  BO: -5.300; 0.133; bounds
  B2O3: -15.500; 0.200; bounds
  BO2: -10.000; 0.500; bounds
  A2BO4: -23.500; 0.300; bounds
  AB2O5: -26.700; -0.500; redundant
  AB: -0.400; -0.450; redundant
lowest decomposition energy: -16.750 eV
  products: 0.50 BO2 + 0.50 A2BO4
stability margin: 0.450 eV = 0.01654 hartree
AB2O5 above ABO3 + BO2: 0.500 eV
AO below its best decomposition: 2.750 eV
temperature: 1200 K; kT: 0.10341 eV
vertices: x_A, x_B, x_O (eV); log10(p/p0); phases
  -7.200, -10.000, 0.000; 0.00; O2 + BO2
  -2.700, -1.000, -4.500; -37.80; B2O3 + BO2
  -2.100, -0.400, -4.900; -41.16; BO + B2O3
  -1.300, 0.000, -5.300; -44.52; B + BO
  -0.850, 0.000, -5.450; -45.78; B + A2BO4
  -6.100, -10.500, -0.200; -1.68; AO2 + A2BO4
  -6.500, -10.700, 0.000; 0.00; O2 + AO2
number of vertices: 7 ; linear programs: 14
range of x_A: -7.200 to -0.850 eV; simple lower bound -17.200 eV
range of x_B: -10.700 to 0.000 eV; simple lower bound -17.200 eV
range of x_O: -5.450 to 0.000 eV; simple lower bound -5.733 eV
lowest x_O: -0.20028 hartree
x_A at x_O = 0: -7.200 to -6.500 eV
highest x_O without oxygen cap: 0.700 eV
area in (x_A, x_O): polygon 4.5725 eV^2; grid 4.5721 eV^2
V_O: energy at x = 0: 7.000 eV
  true range 1.550 to 7.000 eV
  independent intervals 1.550 to 7.000 eV
V_A+V_O pair: energy at x = 0: 10.000 eV
  true range 2.800 to 3.700 eV
  independent intervals -2.650 to 9.150 eV
random systems tested: 30 ternary, 10 quaternary
\end{verbatim}
